# Screened ion pairs and the Friedel tail in an aluminium-like wiring metal

Two close-packed crystals of one metal, at equal volume, differ in energy through the positions of their ions. The problems below turn that energy into a sum over ion pairs, find how the pair potential behaves at large distance, and evaluate it on the neighbour shells of fcc and hcp.

**Conventions and premises.** $N$ ions of valence $Z$ sit in a volume $V=N\Omega_0$. The symbol $e^2$ stands for $q_e^2/(4\pi\varepsilon_0)$. Each ion acts on the electrons through the same local, spherical pseudopotential $v(r)$, with transform $v(q)=\int v(r)\,e^{-i\mathbf q\cdot\mathbf r}d^3r$. The electrons are a free-electron gas of mass $m$ at zero temperature, with $k_F=(3\pi^2Z/\Omega_0)^{1/3}$. They respond linearly to the ions, and they screen in the random-phase approximation. The ions repel each other as point charges.

## Problem 1. From total energy to pair sum

*Show that at fixed volume the arrangement of the ions enters through a pair potential, and find its transform.*

**Solution.** Let $\rho_{\mathbf q}=\sum_j e^{-i\mathbf q\cdot\mathbf R_j}$. The ions present the potential $v(q)\rho_{\mathbf q}$ to the electrons, which answer with the density $\chi(q)v(q)\rho_{\mathbf q}$. Switch the potential on by a factor $\lambda$ from 0 to 1. The induced density grows as $\lambda$, and $\int_0^1\lambda\,d\lambda=1/2$, so the response energy is

$$E_2=\frac12\,\frac1V\sum_{\mathbf q\neq0}v(q)^2\chi(q)\,|\rho_{\mathbf q}|^2 .$$

The ion–ion repulsion is

$$E_{ii}=\frac12\,\frac1V\sum_{\mathbf q\ne0}\frac{4\pi Z^2e^2}{q^2}\left(|\rho_{\mathbf q}|^2-N\right).$$

The divergent Coulomb terms at $\mathbf q=0$ cancel by neutrality and leave a function of volume. Now use

$$|\rho_{\mathbf q}|^2=N+\sum_{i\neq j}e^{i\mathbf q\cdot(\mathbf R_i-\mathbf R_j)} .$$

The term $N$ does not depend on the arrangement. The double sum gives

$$E=E_{\rm vol}(\Omega_0)+\frac12\sum_{i\ne j}\phi(R_{ij}),\qquad \Phi(q)=\frac{4\pi Z^2e^2}{q^2}+v(q)^2\chi(q),$$

where $\Phi$ is the transform of $\phi$. Completing the sum with its $\mathbf q=0$ term adds $\frac12N(N-1)\Phi(0)/V$, which is subtracted again in $E_{\rm vol}$. This requires a finite $\Phi(0)$, shown in Problem 3. For large $V$ the sum over $\mathbf q$ becomes an integral:

$$\phi(R)=\frac{Z^2e^2}{R}+\frac{2\Omega_0}{(2\pi)^3}\int F(q)\,e^{i\mathbf q\cdot\mathbf R}d^3q,\qquad F(q)=\frac{v(q)^2\chi(q)}{2\Omega_0}.$$

The function $F$ is the energy–wavenumber characteristic.

## Problem 2. The response of the electron gas

*Find $\chi(q)$.*

**Solution.** Without interaction between electrons, second-order perturbation theory gives, with both spins counted,

$$\chi_0(q)=4\,\mathcal P\!\!\int_{k<k_F}\frac{d^3k}{(2\pi)^3}\,\frac{1}{E_k-E_{|\mathbf k+\mathbf q|}} .$$

The energy difference is $-\frac{\hbar^2}{m}\left(\frac12q^2+\mathbf k\cdot\mathbf q\right)$. Integrate over angles and set $k=k_Fu$, $q=2k_Fx$:

$$\chi_0=-D\,g(x),\qquad D=\frac{mk_F}{\pi^2\hbar^2},\qquad g(x)=\frac1{2x}\int_0^1u\ln\left|\frac{x+u}{x-u}\right|du .$$

The remaining integral yields the Lindhard form

$$g(x)=\frac12+\frac{1-x^2}{4x}\ln\left|\frac{1+x}{1-x}\right| ,\qquad g(0)=1.$$

In the random-phase approximation the electrons respond to the external potential plus the Hartree potential of the induced density. Hence

$$\chi=\frac{\chi_0}{\varepsilon},\qquad \varepsilon(q)=1-\frac{4\pi e^2}{q^2}\chi_0=1+\frac{k_{TF}^2}{q^2}\,g(x),\qquad k_{TF}^2=\frac{4k_F}{\pi a_0},$$

where $a_0$ is the Bohr radius. Since $g>0$, $\varepsilon$ exceeds 1 and has no zero.

## Problem 3. A model ion

*Take an empty-core ion: $v(r)=0$ for $r<r_c$ and $-Ze^2/r$ outside. Reduce $\phi(R)$ to one integral and check $\Phi(0)$.*

**Solution.** The transform is $v(q)=-(4\pi Ze^2/q^2)\cos(qr_c)$. Problem 2 gives $\chi=-(q^2/4\pi e^2)(1-1/\varepsilon)$. Therefore

$$\Phi(q)=\frac{4\pi Z^2e^2}{q^2}\left[1-\cos^2(qr_c)\left(1-\frac1{\varepsilon(q)}\right)\right].$$

For small $q$, $\cos^2(qr_c)\approx1-q^2r_c^2$ and $1/\varepsilon\approx q^2/k_{TF}^2$. The bare repulsion cancels, leaving

$$\Phi(0)=4\pi Z^2e^2\left(r_c^2+\frac1{k_{TF}^2}\right).$$

The angular part of the inverse transform gives $\phi(R)=(2\pi^2R)^{-1}\int_0^\infty q\,\Phi(q)\sin(qR)\,dq$. With $\int_0^\infty \sin(qR)\,dq/q=\pi/2$ this becomes

$$\phi(R)=\frac{Z^2e^2}{R}\left[1-\frac2\pi\int_0^\infty\cos^2(qr_c)\left(1-\frac1{\varepsilon(q)}\right)\frac{\sin(qR)}{q}\,dq\right].$$

## Problem 4. Screening without a Fermi edge

*Replace $g(x)$ by its value $g(0)=1$ at every $q$. What is $\phi(R)$ for $R>2r_c$?*

**Solution.** Now $1-1/\varepsilon=k_{TF}^2/(q^2+k_{TF}^2)$. For $R>0$,

$$\int_0^\infty\frac{k_{TF}^2}{q^2+k_{TF}^2}\,\frac{\sin(qR)}q\,dq=\frac\pi2\left(1-e^{-k_{TF}R}\right).$$

Write $\cos^2(qr_c)=\frac12(1+\cos 2qr_c)$. The second term shifts $R$ to $R\pm2r_c$, both positive under the stated condition. Adding the pieces gives

$$\phi_{TF}(R)=\frac{Z^2e^2}{R}\cosh^2(k_{TF}r_c)\,e^{-k_{TF}R}.$$

This potential is repulsive and has no oscillation. Any oscillating algebraic tail of the full potential must therefore come from the shape of $g(x)$.

## Problem 5. The singularity at $2k_F$

*Isolate the leading singular term of $\Phi(q)$ at $q=2k_F$.*

**Solution.** Put $x=1+t$. The Lindhard form becomes

$$g=\frac12+\frac{t(2+t)}{4(1+t)}\left[\ln|t|-\ln(2+t)\right].$$

Its leading singular term is $\frac12t\ln|t|$. The function is continuous at $t=0$, but its slope diverges logarithmically.

The change of $\chi$ with $\chi_0$ at fixed $q$ follows from $\chi=\chi_0/(1-4\pi e^2\chi_0/q^2)$:

$$\frac{\partial\chi}{\partial\chi_0}=\frac1{\varepsilon^2}.$$

One factor $1/\varepsilon$ in $\chi$ has thus become two in its singular part. With $W=v(2k_F)/\varepsilon(2k_F)$, the screened form factor at $2k_F$,

$$\Phi_{\rm sing}=-\frac{DW^2}{2}\,t\ln|t| .$$

The next singular terms are of order $t^2\ln^2|t|$.

## Problem 6. The Friedel tail

*Find the leading behaviour of $\phi(R)$ at large $R$.*

**Solution.** Let $s=2k_FR$ and $f(x)=x\,\Phi(2k_Fx)$. Then

$$\phi(R)=\frac{2k_F^2}{\pi^2R}\int_0^\infty f(x)\sin(sx)\,dx .$$

Since $\Phi$ is even in $q$, $f$ extends to an odd function on the whole line, and the integral is half of that over the line. Near $x=1$ the singular part of $f$ is $c\,t\ln|t|$ with $c=-DW^2/2$. By oddness, the same form with the same $c$ appears at $x=-1$, with $t$ measured from there.

Subtract $c\,t\ln|t|\,e^{-|t|}$ at each of the two points. The remainder has a continuous first derivative and an absolutely integrable second derivative. Two integrations by parts and the Riemann–Lebesgue lemma show that it contributes less than order $s^{-2}$.

The subtracted terms need the integral

$$J(s)=2\int_0^\infty t\ln t\;e^{-t}\sin(st)\,dt=2\,{\rm Im}\,\frac{1-\gamma-\ln(1-is)}{(1-is)^2},$$

where $\gamma$ is Euler's constant. For large $s$, $\ln(1-is)\to\ln s-i\pi/2$ and $(1-is)^2\to-s^2$, so $J\to-\pi/s^2$. The two points carry the phases $e^{\pm is}$, and together they give

$$\int_0^\infty f\sin(sx)\,dx\to c\,J(s)\cos s\to\frac{\pi DW^2}{2}\,\frac{\cos s}{s^2}.$$

Insert this and $s=2k_FR$:

$$\boxed{\;\phi(R)\to\frac{mk_F}{4\pi^3\hbar^2}\left|\frac{v(2k_F)}{\varepsilon(2k_F)}\right|^2\frac{\cos(2k_FR)}{R^3}\;}$$

The sharp Fermi surface sets the wavelength $\pi/k_F$. The ion enters the amplitude through its screened form factor at $2k_F$.

## Problem 7. Where the shells fall on the oscillation

*Compare fcc with ideal hcp ($c/a=\sqrt{8/3}$) at the same volume. Which shells differ, and what fixes their phases?*

**Solution.** Both crystals have $\Omega_0=d^3/\sqrt2$, with $d$ the nearest-neighbour distance. Equal volume therefore means equal $d$.

In fcc, the squared distances in units of $d^2$ are $(i^2+j^2+k^2)/2$ for integers with an even sum. In hcp, layer $k$ lies at height $k\sqrt{2/3}\,d$, and the odd layers are shifted sideways. With $p=0$ for even $k$ and $p=1$ for odd $k$,

$$\frac{R^2}{d^2}=i^2+ij+j^2+p\left(i+j+\tfrac13\right)+\tfrac23k^2 .$$

Counting integer solutions up to $R/d=2$ gives:

| $R^2/d^2$ | atoms, fcc | atoms, hcp | hcp minus fcc |
|---|---|---|---|
| 1 | 12 | 12 | 0 |
| 2 | 6 | 6 | 0 |
| 2.67 | 0 | 2 | 2 |
| 3 | 24 | 18 | −6 |
| 3.67 | 0 | 12 | 12 |
| 4 | 12 | 6 | −6 |

The first two shells agree, so they drop out of the energy difference. The phase at distance $R$ is

$$2k_FR=2\left(3\sqrt2\,\pi^2Z\right)^{1/3}\frac Rd .$$

It depends on valence and on the ratio $R/d$. Uniform compression leaves the cosine at each shell unchanged. A change $\delta Z$ in the mean valence, taken in a model with identical average ions, shifts the phase by the fraction $\delta Z/(3Z)$ to first order.

## Problem 8. Numbers for model aluminium

*Evaluate the pair potential on these shells, and find their contribution to $E_{\rm hcp}-E_{\rm fcc}$.*

**Solution.** The model metal has the assumed valence $Z=3$, the assumed fcc lattice parameter 4.0 Å and the assumed core radius $r_c=0.6$ Å. The energies below belong to this model. The parameters give:

- nearest-neighbour distance $d$: 2.83 Å
- Fermi wavenumber $k_F$: 1.77 Å⁻¹
- Friedel wavelength $\pi/k_F$: 1.77 Å
- dielectric function $\varepsilon(2k_F)$: 1.17
- phase $2k_Fd$: 10.0 rad
- tail amplitude, the factor before $\cos(2k_FR)/R^3$: 0.710 eV Å³

The full potential follows from the integral of Problem 3, evaluated up to $q/2k_F=16$. The tail is the boxed formula.

| $R/d$ | $R$ (Å) | $\cos(2k_FR)$ | full $\phi$ (meV) | tail (meV) |
|---|---|---|---|---|
| 1 | 2.83 | −0.830 | 390 | −26.0 |
| 1.41 | 4.00 | −0.0283 | 14.1 | −0.314 |
| 1.63 | 4.62 | −0.797 | 1.08 | −5.74 |
| 1.73 | 4.90 | 0.0703 | 6.84 | 0.424 |
| 1.91 | 5.42 | 0.946 | 4.77 | 4.23 |
| 2 | 5.66 | 0.378 | 0.182 | 1.48 |

At $R/d=\sqrt2$ the cosine lies close to a zero, and the difference between the two columns is larger than the tail itself. The energy sum over near shells therefore uses the full potential.

At $R/d=2$ the edge-free potential of Problem 4 equals 0.681 meV. The Friedel amplitude divided by $R^3$ is larger there, at 3.92 meV.

Each atom receives half of every pair energy. A shell thus contributes $\frac12(n_{\rm hcp}-n_{\rm fcc})\phi(R)$ to the difference per atom:

| $R/d$ | weight of $\phi$ | contribution (meV per atom) | running sum (meV per atom) |
|---|---|---|---|
| 1.63 | 1 | 1.08 | 1.08 |
| 1.73 | −3 | −20.5 | −19.5 |
| 1.91 | 6 | 28.6 | 9.15 |
| 2 | −3 | −0.545 | 8.60 |

The shells up to $R/d=2$ contribute 8.60 meV per atom to $E_{\rm hcp}-E_{\rm fcc}$. A positive value favours fcc on these shells, and a negative value favours hcp.

This is a partial sum. A spherical layer of thickness $dR$ holds on average $4\pi R^2dR/\Omega_0$ atoms, while the tail amplitude falls as $R^{-3}$. The summed amplitudes thus grow as $\int dR/R=\ln R$. Convergence of the complete lattice sum rests on cancellation between shells of opposite phase, so the sign of the partial sum does not by itself decide which crystal has the lower total energy.